# How Fluctuating Exchange Axes Reduce Tunneling Polarization and Magnetoresistance: test program

```python
"""
Result under test: for tunneling between two magnetic electrodes whose local
exchange axes n1, n2 fluctuate independently about mean axes at angle Theta,
    <G> = G0 * (1 + P1*P2*m1*m2*cos(Theta)),   m_i = <cos(theta_i)>,
so each polarization P_i is reduced to P_i*m_i, m_i = M_i(T)/M_i(0) being the
relative interface magnetization (fixed moment length, quasi-static axes).
G0: spin-averaged conductance; TMR = (G_P - G_AP)/G_AP;
loss_i = 1 - m_i; RA: resistance-area product.
The program also sizes effects that this model neglects.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

rng = np.random.default_rng(7)
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)

# ---------- rough parameters, regime of a CoFeB/MgO/CoFeB junction ----------
P1, P2 = 0.75, 0.70
bloch1, bloch2 = 2.0e-5, 3.0e-5          # K^(-3/2), interface values
RA_parallel_cold = 10.0                  # ohm um^2
bias_mV = 1.0
T_use = 300.0
G0 = 1.0 / (RA_parallel_cold * (1 + P1 * P2))    # S/um^2
kT_eV = const.k * T_use / const.e


def relative_magnetization(bloch, T):
    return 1.0 - bloch * T**1.5


def tmr(g_parallel, g_antiparallel):
    return (g_parallel - g_antiparallel) / g_antiparallel


def tmr_model(m1, m2):
    x = P1 * P2 * m1 * m2
    return tmr(1 + x, 1 - x)


# ---------- conductance from eigenspinors of the local exchange field -------
def spinor_conductance(axes1, axes2, pol1, pol2):
    """Golden-rule sum over spin states, in units of G0, for all axis pairs."""
    _, v1 = np.linalg.eigh(np.einsum('ak,kij->aij', axes1, PAULI))
    _, v2 = np.linalg.eigh(np.einsum('ak,kij->aij', axes2, PAULI))
    overlap = np.abs(np.einsum('aip,biq->abpq', v1.conj(), v2))**2
    dos1 = np.array([1 - pol1, 1 + pol1]) / 2
    dos2 = np.array([1 - pol2, 1 + pol2]) / 2
    return 2 * np.einsum('abpq,p,q->ab', overlap, dos1, dos2)


def axis_distribution(weight, tilt):
    """Quadrature nodes on the sphere; mean axis tilted by 'tilt' about y."""
    c, wc = np.polynomial.legendre.leggauss(30)
    phi = 2 * np.pi * np.arange(12) / 12
    cc, pp = np.meshgrid(c, phi, indexing='ij')
    s = np.sqrt(1 - cc**2)
    x, y, z = s * np.cos(pp), s * np.sin(pp), cc
    axes = np.stack([np.cos(tilt) * x + np.sin(tilt) * z, y,
                     -np.sin(tilt) * x + np.cos(tilt) * z], axis=-1)
    prob = np.repeat((weight(c) * wc)[:, None], 12, axis=1)
    return axes.reshape(-1, 3), prob.ravel() / prob.sum()


random_axes = rng.normal(size=(2, 20, 3))
random_axes /= np.linalg.norm(random_axes, axis=-1, keepdims=True)
direct = spinor_conductance(random_axes[0], random_axes[1], P1, P2)
assert np.allclose(direct, 1 + P1 * P2 * random_axes[0] @ random_axes[1].T,
                   atol=1e-12)

m1 = relative_magnetization(bloch1, T_use)
m2 = relative_magnetization(bloch2, T_use)


def field_for_mean_cosine(m):
    return brentq(lambda b: 1 / np.tanh(b) - 1 / b - m, 0.1, 1000)


b1, b2 = field_for_mean_cosine(m1), field_for_mean_cosine(m2)


# classical moment: magnetization as minus the field derivative of the free energy
def log_partition(b):
    return np.log(quad(lambda c: np.exp(b * (c - 1)), -1, 1,
                       epsabs=1e-13, epsrel=1e-12)[0]) + b


for b, m in ((b1, m1), (b2, m2)):
    axes, prob = axis_distribution(lambda c: np.exp(b * (c - 1)), 0.0)
    from_free_energy = (log_partition(b + 1e-3) - log_partition(b - 1e-3)) / 2e-3
    assert abs(from_free_energy - prob @ axes[:, 2]) < 1e-6

# sphere averages; second electrode also with a quite different distribution
averages = {}
mean_other = (quad(lambda c: c * (1 + c)**6, -1, 1)[0]
              / quad(lambda c: (1 + c)**6, -1, 1)[0])
ax1, pr1 = axis_distribution(lambda c: np.exp(b1 * (c - 1)), 0.0)
for degrees in (0, 60, 180):
    angle = np.radians(degrees)
    for name, weight, mean in (
            ('thermal', lambda c: np.exp(b2 * (c - 1)), m2),
            ('other', lambda c: (1 + c)**6, mean_other)):
        ax2, pr2 = axis_distribution(weight, angle)
        average = pr1 @ spinor_conductance(ax1, ax2, P1, P2) @ pr2
        formula = 1 + P1 * P2 * m1 * mean * np.cos(angle)
        assert abs(average - formula) < 1e-9
        averages[name, degrees] = (average, formula)


# ---------- correlated axes: factorization must fail ------------------------
def axis_covariance(coupling):
    """<n1.n2> - <n1>.<n2> with an extra Boltzmann factor exp(k n1.n2)."""
    a2, q2 = axis_distribution(lambda c: np.exp(b2 * (c - 1)), 0.0)
    dots = ax1 @ a2.T
    joint = pr1[:, None] * q2[None, :] * np.exp(coupling * dots)
    joint /= joint.sum()
    return np.sum(joint * dots) - (joint.sum(1) @ ax1) @ (joint.sum(0) @ a2)


assert abs(axis_covariance(0.0)) < 1e-12
covariance_strong = axis_covariance(5.0)
assert covariance_strong > 0.02
coupling_J_m2, patch_nm = 1.0e-5, 3.0
coupling_ratio = coupling_J_m2 * (patch_nm * 1e-9)**2 / (const.k * T_use)
covariance_real = axis_covariance(coupling_ratio)


# ---------- does the surface density of states turn with the axis? ----------
def chain_surface(memory, spread, samples=6000, sites=200):
    """Surface spin polarization of a chain, hopping 1, exchange 0.8.
    memory: correlation of transverse tilt between neighbouring sites."""
    energy, exchange = -1.0 + 0.05j, 0.8
    g_scalar = np.zeros(samples, complex)
    g_vector = np.zeros((3, samples), complex)
    tilt = spread * rng.normal(size=(2, samples))
    for _ in range(sites):
        if memory < 1:
            tilt = (memory * tilt + np.sqrt(1 - memory**2) * spread
                    * rng.normal(size=(2, samples)))
        axis = np.vstack([tilt, np.ones(samples)])
        axis /= np.sqrt((axis**2).sum(0))
        a = energy - g_scalar
        v = exchange * axis - g_vector
        det = a * a - (v * v).sum(0)
        g_scalar, g_vector = a / det, -v / det
    polarization = g_vector[2].imag.mean() / g_scalar.imag.mean()
    return polarization, axis[2].mean()


chain_P0, _ = chain_surface(1.0, 0.0, samples=1)
chain = {}
for label, memory in (('rigid', 1.0), ('smooth', np.exp(-1 / 100)),
                      ('random', 0.0)):
    pol, mean_cos = chain_surface(memory, 0.35)
    chain[label] = (pol / chain_P0, mean_cos)
assert abs(chain['rigid'][0] - chain['rigid'][1]) < 1e-9
# smooth texture: residual gradient scattering is small but not zero
assert abs(chain['smooth'][0] - chain['smooth'][1]) < 0.03


# ---------- surface against bulk magnetization: magnon slab -----------------
def bose(x):
    return 1 / np.expm1(x)


layers, thermal, gap = 61, 0.5, 0.05     # energies in units of 2JS
laplacian = 2 * np.eye(layers) - np.eye(layers, k=1) - np.eye(layers, k=-1)
laplacian[0, 0] = laplacian[-1, -1] = 1
modes, vectors = np.linalg.eigh(laplacian)
k = 2 * np.pi * (np.arange(32) + 0.5) / 32
in_plane = (4 - 2 * np.cos(k)[:, None] - 2 * np.cos(k)[None, :]).ravel() + gap
occupation = bose((modes[None, :] + in_plane[:, None]) / thermal).mean(0)
surface_loss = vectors[0]**2 @ occupation
middle_loss = vectors[layers // 2]**2 @ occupation
q = 2 * np.pi * np.arange(200) / 200
occ_q = bose((2 - 2 * np.cos(q)[None, :] + in_plane[:, None]) / thermal).mean(0)
assert abs(surface_loss / np.mean((1 + np.cos(q)) * occ_q) - 1) < 1e-3
assert abs(middle_loss / np.mean(occ_q) - 1) < 1e-3
surface_ratio = surface_loss / middle_loss
assert 1.3 < surface_ratio < 2


# ---------- energy exchange with magnons at zero bias -----------------------
def fermi(e):
    return 0.5 * (1 - np.tanh(e / 2))


def flip_current(voltage, x):
    """Absorption forward minus emission backward; energies in kT."""
    n = bose(x)
    e = np.linspace(-60, 60, 24001)
    left, right = fermi(e - voltage), fermi(e + x)
    rate = n * left * (1 - right) - (n + 1) * right * (1 - left)
    return rate.sum() * (e[1] - e[0])


for x in (0.3, 1.0, 3.0):
    slope = (flip_current(1e-3, x) - flip_current(-1e-3, x)) / 2e-3
    assert abs(slope / (x * bose(x) * (bose(x) + 1)) - 1) < 1e-5
# density of states sqrt(x), with x = y**2
flip_sum = quad(lambda y: 2 * y**4 * bose(y*y) * (bose(y*y) + 1), 0, 7)[0]
static_sum = quad(lambda y: 2 * y**2 * bose(y * y), 0, 7)[0]
flip_ratio = flip_sum / static_sum
assert abs(flip_ratio - 1.5) < 1e-6
x300 = P1 * P2 * m1 * m2
extra = (flip_ratio - 1) * ((1 - m1) + (1 - m2)) / 2
g_p_magnon = 1 + x300 + extra * (1 - P1 * P2)
g_ap_magnon = 1 - x300 + extra * (1 + P1 * P2)

# ---------- thermal smearing over the barrier -------------------------------
thickness_nm, barrier_eV, mass_ratio = 1.2, 1.0, 0.4
decay = np.sqrt(2 * mass_ratio * const.m_e * barrier_eV * const.e) / const.hbar
slope_kT = decay * thickness_nm * 1e-9 / barrier_eV * kT_eV
smearing = np.pi * slope_kT / np.sin(np.pi * slope_kT)
smearing_direct = quad(lambda e: np.exp(slope_kT * e) * fermi(e) * fermi(-e),
                       -40, 40, points=[0], limit=200)[0]
assert abs(smearing / smearing_direct - 1) < 1e-7

# ---------- small-loss law --------------------------------------------------
tmr_cold = tmr_model(1, 1)
s1, s2 = (relative_magnetization(b, 10.0) for b in (bloch1, bloch2))
actual_drop = 1 - tmr_model(s1, s2) / tmr_cold
linear_drop = (2 - s1 - s2) / (1 - P1 * P2)
assert abs(actual_drop / linear_drop - 1) < 0.01

# ---------- printed results -------------------------------------------------
print(f"P1, P2 at T=0: {P1:.2f}, {P2:.2f}")
print(f"Bloch coefficients: {bloch1:.1e}, {bloch2:.1e} K^-3/2")
print(f"RA parallel at T=0: {RA_parallel_cold:.1f} ohm um^2")
print(f"G0 per area: {G0:.5f} S/um^2")
print(f"bias {bias_mV:.1f} mV; kT/e at 300 K {1e3 * kT_eV:.2f} mV")
print("T(K)   m1     m2     P1*m1  P2*m2")
temperatures = (0, 100, 200, 300, 400)
for T in temperatures:
    a, b = (relative_magnetization(c, T) for c in (bloch1, bloch2))
    print(f"{T:3d}  {a:.4f} {b:.4f} {P1 * a:.4f} {P2 * b:.4f}")
print("T(K)  RA_P   RA_AP (ohm um^2)  TMR(%)")
for T in temperatures:
    a, b = (relative_magnetization(c, T) for c in (bloch1, bloch2))
    x = P1 * P2 * a * b
    print(f"{T:3d}  {1 / (G0 * (1 + x)):.3f} {1 / (G0 * (1 - x)):.3f}"
          f"  {100 * tmr_model(a, b):.1f}")
print("300 K sphere average of G/G0, and formula:")
for degrees in (0, 60, 180):
    value, formula = averages['thermal', degrees]
    print(f"  Theta={degrees:3d} deg: {value:.6f}  {formula:.6f}")
print(f"other distribution, mean cosine {mean_other:.4f}:")
value, formula = averages['other', 0]
print(f"  Theta=0: {value:.6f}  {formula:.6f}")
linear_300 = (2 - m1 - m2) / (1 - P1 * P2)
print(f"TMR loss at 10 K: {100 * actual_drop:.3f} %, "
      f"linear law {100 * linear_drop:.3f} %")
print(f"TMR loss at 300 K: {100 * (1 - tmr_model(m1, m2) / tmr_cold):.1f} %, "
      f"linear law {100 * linear_300:.1f} %")
print("Neglected effects, 300 K:")
print(f"flip weight / static weight, gapless bulk magnons: {flip_ratio:.4f}")
print(f"G_P/G0 static {1 + x300:.4f}, with magnon energy {g_p_magnon:.4f}")
print(f"G_AP/G0 static {1 - x300:.4f}, with magnon energy {g_ap_magnon:.4f}")
print(f"TMR with first-order magnon term: {100 * tmr(g_p_magnon, g_ap_magnon):.1f} %")
print(f"coupling {1e6 * coupling_J_m2:.0f} uJ/m^2, patch side {patch_nm:.0f} nm")
print(f"coupling energy/kT {coupling_ratio:.4f}, covariance {covariance_real:.2e}")
print(f"covariance at coupling 5 kT: {covariance_strong:.4f}")
print(f"barrier {thickness_nm:.1f} nm, {barrier_eV:.1f} eV, mass {mass_ratio:.1f} m_e")
print(f"thermal smearing factor on G, linearized exponent: {smearing:.4f}")
leak = 0.05
print(f"TMR with leakage {leak:.2f} G0: "
      f"{100 * tmr(1 + x300 + leak, 1 - x300 + leak):.1f} %")
print(f"magnon slab: kT {thermal:.2f}, gap {gap:.2f} (units 2JS)")
print(f"surface/bulk magnetization loss: {surface_ratio:.3f}")
bulk1, bulk2 = (1 - (1 - m) / surface_ratio for m in (m1, m2))
print(f"TMR if bulk loss were used: {100 * tmr_model(bulk1, bulk2):.1f} %")
print(f"chain polarization, aligned: {chain_P0:.4f}")
print("chain: polarization ratio, mean cosine")
for label in ('rigid', 'smooth', 'random'):
    print(f"  {label:6s} {chain[label][0]:.4f}  {chain[label][1]:.4f}")
print("no test failed")
```

It prints:

```
P1, P2 at T=0: 0.75, 0.70
Bloch coefficients: 2.0e-05, 3.0e-05 K^-3/2
RA parallel at T=0: 10.0 ohm um^2
G0 per area: 0.06557 S/um^2
bias 1.0 mV; kT/e at 300 K 25.85 mV
T(K)   m1     m2     P1*m1  P2*m2
  0  1.0000 1.0000 0.7500 0.7000
100  0.9800 0.9700 0.7350 0.6790
200  0.9434 0.9151 0.7076 0.6406
300  0.8961 0.8441 0.6721 0.5909
400  0.8400 0.7600 0.6300 0.5320
T(K)  RA_P   RA_AP (ohm um^2)  TMR(%)
  0  10.000 32.105  221.1
100  10.173 30.443  199.3
200  10.494 27.893  165.8
300  10.915 25.295  131.7
400  11.422 22.938  100.8
300 K sphere average of G/G0, and formula:
  Theta=  0 deg: 1.397106  1.397106
  Theta= 60 deg: 1.198553  1.198553
  Theta=180 deg: 0.602894  0.602894
other distribution, mean cosine 0.7500:
  Theta=0: 1.352830  1.352830
TMR loss at 10 K: 0.332 %, linear law 0.333 %
TMR loss at 300 K: 40.4 %, linear law 54.7 %
Neglected effects, 300 K:
flip weight / static weight, gapless bulk magnons: 1.5000
G_P/G0 static 1.3971, with magnon energy 1.4280
G_AP/G0 static 0.6029, with magnon energy 0.7019
TMR with first-order magnon term: 103.4 %
coupling 10 uJ/m^2, patch side 3 nm
coupling energy/kT 0.0217, covariance 5.36e-04
covariance at coupling 5 kT: 0.0634
barrier 1.2 nm, 1.0 eV, mass 0.4 m_e
thermal smearing factor on G, linearized exponent: 1.0168
TMR with leakage 0.05 G0: 121.6 %
magnon slab: kT 0.50, gap 0.05 (units 2JS)
surface/bulk magnetization loss: 1.903
TMR if bulk loss were used: 167.4 %
chain polarization, aligned: 0.4013
chain: polarization ratio, mean cosine
  rigid  0.9067  0.9067
  smooth 0.9066  0.9070
  random 0.8105  0.9046
no test failed
```
